\section*{Why Cu3Sn consumes Cu6Sn5 after elemental tin is exhausted}

\section*{Question}

A copper film and a tin film react and form two compound layers, Cu$_3$Sn next to the copper and Cu$_6$Sn$_5$ next to the tin. When the last elemental tin has reacted, Cu$_3$Sn can go on growing although it needs tin. Why does it then consume Cu$_6$Sn$_5$, where does this stop, and what is the final ratio of the two layer thicknesses?

\section*{What changes when the tin runs out}

Take the planar sequence
\[
\text{inert barrier}\;|\;\text{Cu}\;|\;\text{Cu}_3\text{Sn}\;|\;\text{Cu}_6\text{Sn}_5\;|\;\text{Sn}\;|\;\text{inert surface}.
\]
Cu$_6$Sn$_5$ has two moving boundaries. At its outer boundary, copper arriving through the layer meets tin and makes new Cu$_6$Sn$_5$. At its inner boundary, copper arriving through Cu$_3$Sn converts Cu$_6$Sn$_5$ into Cu$_3$Sn. While tin metal remains, gain and loss compete. Once it is gone, the gain stops. If copper metal is still present, the loss continues by
\begin{equation}
\text{Cu}_6\text{Sn}_5+9\,\text{Cu}\longrightarrow 5\,\text{Cu}_3\text{Sn}.
\label{eq:reaction}
\end{equation}
The tin for the new Cu$_3$Sn is already in Cu$_6$Sn$_5$. Elemental tin is exhausted, but tin as a component is conserved.

Two things must be shown: that reaction (\ref{eq:reaction}) is downhill in free energy, and that the copper balance moves the inner boundary in the stated direction.

\section*{The driving force}

Let $G_3$ and $G_6$ be the free energies of formation per formula unit of Cu$_3$Sn and Cu$_6$Sn$_5$. Chemical potentials $\mu$ are measured from the pure metals, so $\mu_{\rm Cu}=0$ where Cu$_3$Sn touches copper. Assume local equilibrium at every boundary. Where the compounds touch, both must be in equilibrium with the same potentials:
\begin{align}
3\mu_{\rm Cu}+\mu_{\rm Sn}&=G_3,\\
6\mu_{\rm Cu}+5\mu_{\rm Sn}&=G_6 .
\end{align}
Five times the first equation minus the second eliminates $\mu_{\rm Sn}$:
\begin{equation}
9\mu_{\rm Cu}=5G_3-G_6,\qquad
\mu_{\rm Cu}^{\rm inner}=\frac{5G_3-G_6}{9}.
\label{eq:mu}
\end{equation}
The numerator is the free energy of reaction (\ref{eq:reaction}). If it is negative, copper has a lower potential at the inner boundary than in copper metal, and it diffuses through Cu$_3$Sn towards Cu$_6$Sn$_5$.

With rough typical formation energies of $-0.08$ and $-0.07$ eV per atom, used here as free energies, $G_3=4(-0.08)=-0.32$ eV and $G_6=11(-0.07)=-0.77$ eV. Hence
\[
5G_3-G_6=-1.60+0.77=-0.83\ \text{eV},\qquad
\mu_{\rm Cu}^{\rm inner}=-0.0922\ \text{eV}.
\]
The sign would change if the energy of Cu$_3$Sn rose above $11(-0.07)/20=-0.0385$ eV per atom. Numerical minimization of the total energy at two copper atoms per tin atom confirms this: Cu$_3$Sn appears when its energy is 2\% stronger than this limit and is absent when it is 2\% weaker. A second condition is used below: Cu$_6$Sn$_5$ must itself be stable against $2\,\text{Cu}_3\text{Sn}+3\,\text{Sn}$. This requires $G_6<2G_3$, an energy below $8(-0.08)/11=-0.0582$ eV per atom. The value $-0.07$ meets this by only 0.012 eV per atom; above the limit Cu$_6$Sn$_5$ is not an end phase and the thickness ratio derived below does not apply.

\section*{Component balances at the moving boundaries}

Layer thickness is an awkward coordinate because the volume changes during reaction. It is simpler to count tin. Let $N_3$ and $N_6$ be the moles of tin per unit area in Cu$_3$Sn and Cu$_6$Sn$_5$, and $N$ the total tin per area. The copper content per tin atom is 3 in Cu$_3$Sn, $6/5$ in Cu$_6$Sn$_5$ and 0 in tin metal. Solubility in the metals and the narrow composition ranges of the compounds are neglected.

Let $J_3$ and $J_6$ be the copper fluxes through the two compounds, measured relative to the tin atoms and positive towards the tin side. Tin may itself move; its motion is absorbed in this definition. A compound of fixed composition cannot store extra copper, so each flux is uniform within its layer.

When the inner boundary passes a tin atom, the copper accompanying that atom rises from $6/5$ to 3. This copper is the difference between what arrives and what leaves:
\begin{equation}
\left(3-\frac65\right)\frac{dN_3}{dt}=J_3-J_6
\quad\Longrightarrow\quad
\frac{dN_3}{dt}=\frac59(J_3-J_6).
\label{eq:inner}
\end{equation}
At the outer boundary the copper content rises from 0 to $6/5$, and no copper goes on into the tin:
\begin{equation}
\frac65\,\frac{d(N_3+N_6)}{dt}=J_6
\quad\Longrightarrow\quad
\frac{d(N_3+N_6)}{dt}=\frac56J_6.
\label{eq:outer}
\end{equation}
Subtracting (\ref{eq:inner}) from (\ref{eq:outer}) gives
\begin{equation}
\frac{dN_6}{dt}=\left(\frac56+\frac59\right)J_6-\frac59J_3
=\frac{25}{18}J_6-\frac59J_3 .
\label{eq:n6}
\end{equation}

While tin metal remains, Cu$_6$Sn$_5$ therefore grows if
\[
\frac{J_6}{J_3}>\frac59\cdot\frac{18}{25}=\frac25 ,
\]
and shrinks if the ratio is smaller. Tin exhaustion is thus not a strict precondition for the consumption of Cu$_6$Sn$_5$: a sufficiently thick Cu$_6$Sn$_5$ layer passes too little copper to replace what it loses. In the diffusion model below this requires a layer that is already thick compared with Cu$_3$Sn at the start; layers grown together from bare films keep the ratio above $2/5$.

After exhaustion the outer surface of Cu$_6$Sn$_5$ is inert. No copper can leave there, and since the flux is uniform, $J_6=0$ throughout the layer. Equations (\ref{eq:inner}) and (\ref{eq:n6}) become
\begin{equation}
\frac{dN_3}{dt}=\frac59J_3>0,\qquad
\frac{dN_6}{dt}=-\frac59J_3<0 .
\label{eq:after}
\end{equation}
The two rates are equal and opposite: tin leaves one compound and enters the other. The factor $5/9$ is that of reaction (\ref{eq:reaction}), in which nine copper atoms transfer five tin atoms.

\section*{The final thickness ratio}

Let $r$ be the total number of copper atoms divided by the total number of tin atoms. Suppose that both metals are finally used up and both compounds remain. The two component balances are
\begin{align}
N_3+N_6&=N &&\text{(tin)},\\
3N_3+\frac65N_6&=rN &&\text{(copper)}.
\end{align}
Insert $N_6=N-N_3$ into the copper balance:
\[
\frac95N_3=\left(r-\frac65\right)N .
\]
Therefore
\begin{equation}
\frac{N_3}{N}=\frac{5r-6}{9},\qquad
\frac{N_6}{N}=1-\frac{5r-6}{9}=\frac{15-5r}{9}.
\label{eq:shares}
\end{equation}
Let $v_3$ and $v_6$ be the volumes of the compounds per mole of \emph{tin}, not per mole of formula units. For dense layers of constant area the thicknesses are $h_3=v_3N_3$ and $h_6=v_6N_6$, so
\begin{equation}
\boxed{\;\frac{h_3}{h_6}=\frac{v_3}{v_6}\,\frac{5r-6}{15-5r},
\qquad \frac65<r<3\;}
\label{eq:ratio}
\end{equation}
For initial film thicknesses $h_{\rm Cu}$ and $h_{\rm Sn}$ and molar volumes $v_{\rm Cu}$ and $v_{\rm Sn}$,
\begin{equation}
r=\frac{h_{\rm Cu}/v_{\rm Cu}}{h_{\rm Sn}/v_{\rm Sn}} .
\end{equation}

No diffusivity enters (\ref{eq:ratio}). Kinetics sets the time needed and the route, while the balances set the end. The limits show where the formula applies. As $r\to3$, Cu$_6$Sn$_5$ vanishes and the ratio diverges. For $r>3$ the final pair is copper and Cu$_3$Sn: all tin is in Cu$_3$Sn, copper in the amount $(r-3)N$ is left, and the thickness ratio is
\[
\frac{h_{\rm Cu}^{\rm final}}{h_3}=\frac{(r-3)v_{\rm Cu}}{v_3}.
\]
As $r\to6/5$, Cu$_3$Sn vanishes. For $r<6/5$ the final pair is Cu$_6$Sn$_5$ and tin, so elemental tin is never exhausted.

\section*{Which metal runs out first}

Equation (\ref{eq:ratio}) holds throughout its range of $r$, but the late consumption of Cu$_6$Sn$_5$ requires copper metal to outlast tin metal. This condition depends on kinetics.

Let $x$ be the copper content per tin atom of a compound, $v$ its volume per mole of tin, and $D$ an effective copper diffusivity relative to tin, taken as constant. The copper concentration is $x/v$, and a layer containing tin $N_i$ has thickness $vN_i$. A potential drop $\Delta\mu$ across it drives the flux
\begin{equation}
J_i=\frac{x}{v}\,\frac{D}{k_BT}\,\frac{\Delta\mu}{vN_i}=\frac{P_i}{N_i},
\qquad P_i=\frac{xD\,\Delta\mu}{k_BT\,v^2}.
\label{eq:P}
\end{equation}
This assumes diffusion control, without a reaction barrier at the boundaries.

From bare films, both layers grow as $\sqrt t$ with a constant ratio $q=N_6/N_3$. Multiplying (\ref{eq:inner}) and (\ref{eq:outer}) by $N_3$ and using $N_6=qN_3$ gives
\begin{align}
N_3\frac{dN_3}{dt}&=\frac59\left(P_3-\frac{P_6}{q}\right),
\label{eq:par}\\
(1+q)N_3\frac{dN_3}{dt}&=\frac56\,\frac{P_6}{q}.
\end{align}
Eliminate $N_3\,dN_3/dt$, set $p=P_6/P_3$, and multiply by $9q/5$:
\begin{equation}
(1+q)(q-p)=\frac32p
\quad\Longrightarrow\quad
q^2+(1-p)q-\frac52p=0 .
\end{equation}
The product of the roots is negative, so there is one positive root,
\begin{equation}
q=\frac{p-1+\sqrt{(1-p)^2+10p}}{2}.
\end{equation}
When tin runs out, $N_3/N=1/(1+q)$. The copper then bound, per tin atom, is
\begin{equation}
r_{\rm used}=\frac65+\frac95\,\frac1{1+q}.
\end{equation}
For $r>r_{\rm used}$ copper metal remains and Cu$_3$Sn consumes Cu$_6$Sn$_5$. For $6/5<r<r_{\rm used}$ copper metal runs out first. Then $J_3=0$, and (\ref{eq:inner}) gives $dN_3/dt=-\frac59J_6$: the remaining tin draws copper out of Cu$_3$Sn, and Cu$_6$Sn$_5$ consumes Cu$_3$Sn. For $6/5<r<3$, both routes end at (\ref{eq:ratio}).

\section*{A 3 µm copper film with 3 µm of tin}

Take 473 K (200 $^\circ$C), where both metals are solid. Rough typical densities give $v_{\rm Cu}=7.092$, $v_{\rm Sn}=16.284$, $v_3=34.758$ and $v_6=23.547$ cm$^3$/mol. Then
\[
N=\frac{3.00}{16.284}=0.1842\ \text{mol/m}^2,\qquad
r=\frac{3.00/7.092}{3.00/16.284}=2.296 .
\]

For the route, take round model diffusivities of 0.01 µm$^2$/h in Cu$_3$Sn and 0.05 µm$^2$/h in Cu$_6$Sn$_5$. The potential drop across Cu$_3$Sn is 0.0922 eV. At the boundary with tin, $\mu_{\rm Sn}=0$ and $\mu_{\rm Cu}=G_6/6=-0.1283$ eV, so the drop across Cu$_6$Sn$_5$ is $0.1283-0.0922=0.0361$ eV. Thus
\[
p=\frac{1.2\times0.05\times0.0361/23.547^2}
{3\times0.01\times0.0922/34.758^2}=1.71,\qquad q=2.45 .
\]
The flux ratio is $J_6/J_3=p/q=0.70$. It exceeds $2/5$, so Cu$_6$Sn$_5$ grows while both metals remain. This holds for any $p$ in growth from bare films, because the equation for $q$ can be written $p/q=(1+q)/(q+5/2)>2/5$. At tin exhaustion the share of tin in Cu$_3$Sn is $1/3.45=0.290$, and $r_{\rm used}=1.2+1.8\times0.290=1.722$. Since $2.296>1.722$, copper metal remains, with thickness
\[
(2.296-1.722)\times0.1842\times7.092=0.75\ \text{µm}.
\]

For the times, (\ref{eq:P}) with $k_BT=0.04076$ eV gives $P_3=5.62\times10^{-5}$ mol$^2$\,m$^{-4}$\,h$^{-1}$. Integrating (\ref{eq:par}) from zero to tin exhaustion,
\[
t_{\rm Sn}=\frac{(0.290\times0.1842)^2}
{(10/9)(5.62\times10^{-5})(1-0.697)}\approx151\ \text{h}.
\]
Afterwards $N_3\,dN_3/dt=\frac59P_3$, so $N_3^2$ grows at the rate $\frac{10}{9}P_3$. The final share is $(5\times2.296-6)/9=0.609$, which takes a further
\[
\frac{9}{10}\,\frac{(0.609^2-0.290^2)\,0.1842^2}{5.62\times10^{-5}}
\approx156\ \text{h},
\]
and copper metal is gone at about 307 h. The layers are:

\begin{center}
\begin{tabular}{lccc}
 & Cu (µm) & Cu$_3$Sn (µm) & Cu$_6$Sn$_5$ (µm)\\
Tin exhausted & 0.75 & 1.86 & 3.08\\
Copper exhausted & 0 & 3.90 & 1.70
\end{tabular}
\end{center}

The final ratio follows directly from (\ref{eq:ratio}):
\[
\frac{h_3}{h_6}=\frac{34.758}{23.547}\times
\frac{5.480}{3.520}=1.476\times1.557=2.30 .
\]
It was 0.60 when tin ran out. Cu$_3$Sn gains 2.04 µm while Cu$_6$Sn$_5$ loses 1.38 µm. These differ by the factor $v_3/v_6=1.476$, because the same tin occupies more volume once copper has joined it. For 3 µm of tin, the final pair consists of the two compounds if the initial copper thickness lies between 1.57 and 3.92 µm.

Energy minimization under fixed atom numbers reproduces (\ref{eq:ratio}) at $r=1.3$, 1.7, 2.296 and 2.8. A diffusion calculation on 50 cells, which conserves copper but does not track boundaries, tests the route. It gives tin exhaustion at 149 h, copper exhaustion at 305 h and a final ratio of 2.30. With $r=1.5$ copper runs out first, and the tin share of Cu$_3$Sn falls from 0.252 to 0.167, as the reversed route requires. The same calculation tests the $2/5$ criterion with tin still present: Cu$_6$Sn$_5$ shrinks from a starting flux ratio of $1.706\times5/30=0.28$ and grows from $1.706\times5/15=0.57$.

\section*{How far the number carries to a real joint}

The model assumes flat, dense layers and diffusion control. A real joint may have uneven layers or a reaction barrier at a boundary. The times are only illustrative, since the diffusivities are round values; multiplying both by a common factor divides both times by it. The rough formation energies matter too: with $-0.065$ or $-0.075$ instead of $-0.07$ eV per atom for Cu$_6$Sn$_5$, tin runs out after about 220 or 116 h instead of 151 h, while the final ratio is unchanged. The route itself can also flip. With the other inputs fixed, copper runs out first in this example, and Cu$_6$Sn$_5$ then consumes Cu$_3$Sn, if the Cu$_6$Sn$_5$ energy is above about $-0.061$ eV per atom, if the Cu$_3$Sn energy is below about $-0.092$ eV per atom, or if the diffusivity in Cu$_6$Sn$_5$ is below about 0.01 µm$^2$/h. The final ratio stays 2.30 as long as both compounds are stable. The final ratio is more robust against kinetics but sensitive to the copper supply. With the tin thickness fixed, a copper film 5\% thinner gives 1.77 and one 5\% thicker gives 3.03. The reason is that the two layers change in opposite directions: 5\% more copper makes the final Cu$_3$Sn layer about 10\% thicker and the final Cu$_6$Sn$_5$ layer about 16\% thinner. Smaller shifts come from 0.5 at.\% more copper in Cu$_6$Sn$_5$ at fixed volume per atom (2.22), a 2\% larger Cu$_6$Sn$_5$ volume (2.25), and 5 nm of SnO$_2$ formed from the tin (2.31).

Real layers may also contain pores. With the densities used here, reaction (\ref{eq:reaction}) reduces the volume by about 4.3\%, which shortens this dense stack by 91 nm after tin exhaustion. This is a small difference between large volumes: a change of only 1\% in the density of Cu$_3$Sn moves the 4.3\% to 3.3\% or 5.2\%. If the 91 nm instead stayed as pores in Cu$_3$Sn, the apparent ratio would be $(3.899+0.091)/1.697=2.35$. Pores caused by unequal diffusion of copper and tin are not included in this estimate. A reactive barrier such as nickel would add another component and another sink, and the two balances used here would no longer suffice.

Stress and interface energy hardly alter the driving force in this example. At a pressure of 100 MPa, equal in all phases, the work of the volume change is about 0.9 meV per copper atom; with that pressure in the compounds alone or in the copper alone it is about 6 to 7 meV. Both are small against 92 meV of chemical driving energy. The reaction after tin exhaustion releases about 940 J/m$^2$, whereas an interface costs roughly 1 J/m$^2$. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 473 K
Initial Cu thickness: 3.00 um
Initial Sn thickness: 3.00 um
Densities Cu, Sn, Cu3Sn, Cu6Sn5: 8.96, 7.29, 8.9, 8.28 g/cm3
Volumes per mol Cu, Sn: 7.092, 16.284 cm3
Volumes per mol Sn, v3, v6: 34.758, 23.547 cm3
Formation energy Cu3Sn, Cu6Sn5: -0.08, -0.07 eV/atom
Stability limit for Cu3Sn energy: -0.0385 eV/atom
Reaction energy per formula: -0.830 eV
Copper potential at inner boundary: -0.0922 eV
Copper potential at Cu6Sn5/Sn: -0.1283 eV
Thermal energy kT: 0.0408 eV
Copper diffusivity Cu3Sn, Cu6Sn5: 0.01, 0.05 um2/h
Total Cu/Sn atomic ratio r: 2.296
Tin per area N: 0.1842 mol/m2
Transport ratio p = P6/P3: 1.706
Early tin ratio q = N6/N3: 2.449
Early flux ratio J6/J3: 0.697
Cu/Sn used when tin runs out: 1.722
Tin share in Cu3Sn at tin exhaustion: 0.290
Final tin share in Cu3Sn: 0.609
Time of tin exhaustion: 151 h
Time of copper exhaustion: 307 h
At tin exhaustion Cu, Cu3Sn, Cu6Sn5: 0.750, 1.857, 3.080 um
At end Cu, Cu3Sn, Cu6Sn5: 0.000, 3.899, 1.697 um
Thickness ratio at tin exhaustion: 0.603
FINAL thickness ratio Cu3Sn/Cu6Sn5: 2.298
Final ratio from diffusion field: 2.298
Field time of tin exhaustion: 149 h
Field Cu3Sn tin share at that time: 0.287
Field time of copper exhaustion: 305 h
Cu thickness for r = 6/5: 1.568 um
Cu thickness for r = 3: 3.920 um
Reversed case r: 1.50
Reversed: Cu3Sn share at Cu exhaustion: 0.252
Reversed: final Cu3Sn share: 0.167
Ratio if Cu film is 5 % thinner: 1.769
Ratio if Cu film is 5 % thicker: 3.034
Ratio if Cu6Sn5 has +0.5 at.% Cu: 2.222
Ratio if Cu6Sn5 volume is +2 %: 2.253
Ratio with 5 nm SnO2 on tin: 2.314
Reaction volume change: -4.28 %
Shrinkage after tin exhaustion: 91 nm
Energy released after tin exhaustion: 941 J/m2
Stress work at 100 MPa per Cu: 0.89 meV
Driving energy per Cu: 92.2 meV
\end{verbatim}
